# Darken interdiffusion and Kirkendall marker motion with vacancies in equilibrium

Take a crystal bar of cross-section $S$, rich in A atoms on the left and in B atoms on the right, and mark one lattice plane in the middle with inert particles. Suppose that during some interval three A atoms cross the marked plane to the right and one B atom crosses to the left. The left part has lost two atoms and the right part has gained two. Each atom moved by stepping into a vacant site, so two more vacancies have crossed to the left than to the right. If the crystal keeps its vacancy concentration fixed, the left part must remove two vacant sites and the right part must create two. With a volume $\Omega$ per site and a fixed cross-section, the left part becomes shorter by $2\Omega/S$ and the right part longer by the same amount. The ends of the bar keep their distance, and the marked plane moves left by $2\Omega/S$.

The same count gives the mixing seen from the ends. A plane held fixed relative to the ends is overtaken by a slice of crystal containing two atoms, which moves left. At equal composition that slice carries one A and one B. The net transfer through the fixed plane is then $3-1=2$ A atoms to the right and $1+1=2$ B atoms to the left. Unequal exchange across a lattice plane has become equal exchange across a fixed plane, at a rate between the two original ones. The general derivation replaces these counts by fluxes.

Let $X_A$ and $X_B$ be the atomic fractions and $X_V$ the vacancy fraction, so small that $X_A+X_B=1$ may be used in the atom balance. Both species have the same constant atomic volume $\Omega$, and the atom density is $c=1/\Omega$. Diffusion runs along $x$, and positive fluxes point to larger $x$. Fluxes $J_A,J_B,J_V$ are measured relative to the local lattice planes. In the algebra $T$ stands for the thermal energy, with Boltzmann's constant set to one as in atomic units; no $\hbar$ enters this classical transport problem.

When an A atom changes places with a vacancy, the free energy changes by the difference of $\mu_A-\mu_V$ between the two sites. Near equilibrium the flux is linear in the gradients of such differences. If the coupling of the A flux to the force on B is neglected,

$$J_A=-L_A\frac{\partial(\mu_A-\mu_V)}{\partial x},\qquad J_B=-L_B\frac{\partial(\mu_B-\mu_V)}{\partial x}.$$

Vacancy equilibrium means that adding a vacant site at a source, such as a dislocation, costs no free energy. Hence $\mu_V=0$ everywhere, and the vacancy terms drop out.

The coefficient $L_A$ follows from a tracer experiment. In an alloy of uniform composition, let a fraction $X_*$ of the sites hold labelled A atoms. Their chemical potential varies as $T\ln X_*$, so their flux is $-L_*(T/X_*)\,\partial X_*/\partial x$. The tracer diffusivity $D_A^*$ is defined by the flux $-cD_A^*\,\partial X_*/\partial x$, and comparison gives $L_*=cX_*D_A^*/T$. Labelled and unlabelled A atoms have the same mobility, so without cross-coupling $L_A=cX_AD_A^*/T$, and similarly for B. Therefore

$$J_i=-\frac{cX_iD_i^*}{T}\frac{\partial\mu_i}{\partial x},\qquad i=A,B.$$

At fixed temperature and pressure, and with $\mu_V=0$, the Gibbs–Duhem relation is $X_A\,d\mu_A+X_B\,d\mu_B=0$. Define the thermodynamic factor

$$\Phi=\frac{X_A}{T}\frac{d\mu_A}{dX_A}.$$

Then $X_A\,\partial\mu_A/\partial x=T\Phi\,\partial X_A/\partial x$, while $X_B\,\partial\mu_B/\partial x=-T\Phi\,\partial X_A/\partial x=T\Phi\,\partial X_B/\partial x$. The same factor serves both species:

$$J_i=-cD_i\frac{\partial X_i}{\partial x},\qquad D_i=D_i^*\Phi .$$

The $D_i$ are the intrinsic diffusivities. For a regular solution $\mu_A=\mu_A^0+T\ln X_A+WX_B^2$. Since $dX_B/dX_A=-1$, the derivative is $T/X_A-2WX_B$, and

$$\Phi=1-\frac{2WX_AX_B}{T}.$$

A negative $W$ favours unlike neighbours and makes $\Phi>1$, which speeds up mixing at given tracer diffusivities. If $W>2T$, $\Phi$ is negative around $X_A=1/2$: the uniform alloy is unstable there, and the diffusion equation below no longer applies in this form.

Restoring the neglected cross-coupling adds to each flux a term in the other species' force. By Gibbs–Duhem that force is also proportional to $\partial X_A/\partial x$, so $J_i=-cD_i\,\partial X_i/\partial x$ survives, but $D_i$ need not equal $D_i^*\Phi$. What follows down to the similarity solution needs just this flux law.

Atoms and vacancies exchange sites one for one, so $J_A+J_B+J_V=0$. With $\partial X_B/\partial x=-\partial X_A/\partial x$,

$$J_V=-(J_A+J_B)=c(D_A-D_B)\frac{\partial X_A}{\partial x}.$$

Consider the slab between two marked planes 1 and 2, with $N$ atoms per unit area. Atoms enter at 1 and leave at 2, so

$$\frac{dN}{dt}=(J_A+J_B)_1-(J_A+J_B)_2=J_{V,2}-J_{V,1}.$$

The slab thickness is $\Omega N$, apart from the small vacancy volume, and it changes at the rate $v_2-v_1$, where $v$ is the velocity of a marked plane. Thus $v_2-v_1=\Omega(J_{V,2}-J_{V,1})$. This uses the assumption that sites are added or removed so as to change the length along $x$, with no pores and no lateral growth. Put plane 1 in the undiffused left end, where the gradient vanishes and the lattice is at rest. Then $v=\Omega J_V$, or

$$v=(D_A-D_B)\frac{\partial X_A}{\partial x}.$$

The right end is at rest too, because $J_V$ vanishes there. If A is the faster species and is concentrated on the left, the gradient and $v$ are negative: the markers move toward the side rich in the faster species. The velocity vanishes where the two diffusivities are equal, however large they are. Since $D_A$ and $D_B$ may depend on composition, the proportionality to the gradient holds at given composition.

Seen from the ends, the flux of A is its flux relative to the lattice plus what the moving lattice carries:

$$J_A^{\rm end}=J_A+cX_Av=-c\left[D_A-X_A(D_A-D_B)\right]\frac{\partial X_A}{\partial x}.$$

The bracket is $(1-X_A)D_A+X_AD_B$, so

$$J_A^{\rm end}=-c\tilde D\frac{\partial X_A}{\partial x},\qquad \tilde D=X_BD_A+X_AD_B .$$

For B the same step gives $J_B+cX_Bv=c[D_B+X_B(D_A-D_B)]\,\partial X_A/\partial x=+c\tilde D\,\partial X_A/\partial x$, equal and opposite. One coefficient therefore describes the mixing of both species. Conservation of A in the frame of the ends then reads

$$\frac{\partial X_A}{\partial t}=\frac{\partial}{\partial x}\left(\tilde D\frac{\partial X_A}{\partial x}\right).$$

Each diffusivity is weighted by the fraction of the other species. For $X_A\to0$, $\tilde D\to D_A$: a few A atoms in nearly pure B spread at their own rate, because the lattice drift carries hardly any A. In terms of tracer diffusivities, and without cross-coupling, $\tilde D=(X_BD_A^*+X_AD_B^*)\Phi$.

Now let two long bars of uniform composition $X_L$ and $X_R$ be joined at $x=0$ at time zero. This initial state contains no length, so the profile depends on $\xi=x/\sqrt t$ alone. With a prime for $d/d\xi$, $\partial X_A/\partial x=X_A'/\sqrt t$ and $\partial X_A/\partial t=-\xi X_A'/(2t)$. The diffusion equation becomes

$$(\tilde DX_A')'+\frac{\xi}{2}X_A'=0 .$$

A marker placed at the contact plane also has no length in its initial condition, so its path has the form $x_K=\xi_K\sqrt t$. Its velocity is $\xi_K/(2\sqrt t)=x_K/(2t)$. Equating this to $(D_A-D_B)X_A'/\sqrt t$ gives

$$\frac{\xi_K}{2}=(D_A-D_B)X_A'(\xi_K),$$

with the diffusivities taken at the marker's composition. This equation can have more than one solution if $D_A-D_B$ changes sign along the profile. When A is the faster species on the A-rich left and B on the B-rich right, the lattice moves left on one side of the sign change and right on the other, and a thin layer of markers at the contact plane may split. The examples below have $D_A>D_B$ throughout and a single contact-plane marker position.

For a small composition step $\Delta X=X_L-X_R$ the diffusivities are nearly constant, and the profile is an error function with slope $X_A'(0)=-\Delta X/\sqrt{4\pi\tilde D}$. Since $\xi_K$ is then small, the slope at the marker may be replaced by that at the origin. To leading order in $\Delta X$,

$$x_K\approx-(D_A-D_B)\,\Delta X\sqrt{\frac{t}{\pi\tilde D}} .$$

The shift is linear in the composition step and grows as the square root of time.

The relations can also be read backwards. Integrate the similarity equation from the left end, where $X_A'=0$, and return to $x$:

$$\tilde D=-\frac{1}{2t}\left(\frac{\partial X_A}{\partial x}\right)^{-1}\int_{X_L}^{X_A}x\,dX .$$

This is the Boltzmann–Matano formula. The slope also vanishes at the right end, so $\int_{X_L}^{X_R}x\,dX=0$, which fixes the origin on a measured profile. At the contact-plane marker, $D_A-D_B=v/(\partial X_A/\partial x)$ with $v=x_K/(2t)$. Writing $\tilde D=D_A-X_A(D_A-D_B)=D_B+X_B(D_A-D_B)$ gives

$$D_A=\tilde D+\frac{X_Av}{\partial X_A/\partial x},\qquad D_B=\tilde D-\frac{X_Bv}{\partial X_A/\partial x}.$$

The profile alone yields $\tilde D$; the marker shift supplies the second equation needed to separate the species.

As an example take a model couple with $X_A=0.9$ on the left and $0.1$ on the right, $T=0.1$ eV, $W=-0.1$ eV, $\Omega=12$ Å$^3$, and constant tracer diffusivities $D_A^*=3\times10^5$ and $D_B^*=1\times10^5$ Å$^2$/s. The anneal lasts $10^5$ s. Numerical solution of the similarity equation puts the contact-plane marker at $X_A=0.5736$, where the gradient is $-1.314\times10^{-6}$ Å$^{-1}$. There

$$\Phi=1+2(0.5736)(0.4264)=1.489,$$

so $D_A=4.468\times10^5$ and $D_B=1.489\times10^5$ Å$^2$/s. The interdiffusion coefficient is

$$\tilde D=(0.4264)(4.468\times10^5)+(0.5736)(1.489\times10^5)=2.759\times10^5\ \text{Å}^2/\text{s},$$

which is $2.76\times10^{-15}$ m$^2$/s. The marker velocity is

$$v=(2.978\times10^5)(-1.314\times10^{-6})=-0.391\ \text{Å/s},$$

and the shift is $x_K=2vt=-7.83\times10^4$ Å, or $-7.83$ µm.

The fluxes show the balance behind these figures. Relative to the lattice, $J_A=4.89\times10^{-2}$ and $J_B=-1.63\times10^{-2}$ Å$^{-2}$s$^{-1}$, so $J_V=-3.26\times10^{-2}$ Å$^{-2}$s$^{-1}$, and $\Omega J_V$ reproduces $v$. The lattice carries $cX_Av=-1.87\times10^{-2}$ Å$^{-2}$s$^{-1}$ of A back to the left. From the ends one therefore sees an A flux of $3.02\times10^{-2}$ Å$^{-2}$s$^{-1}$, balanced by an equal B flux the other way.

An independent calculation divides the bar into cells bounded by markers. Atoms cross the markers under chemical-potential differences, and each cell's width follows from its atom count; neither $\tilde D$ nor the similarity equation enters. The contact marker ends at $-7.828\times10^4$ Å, within 0.02% of the predicted shift. Its shift at full time is 2.000 times that at a quarter of the time, as the square-root law requires. Over all markers, the largest velocity difference is $2\times10^{-4}$ of the peak velocity. Boltzmann–Matano analysis of the simulated profile at $X_A=0.5$ gives $3.00\times10^5$ Å$^2$/s, in agreement with Darken's formula, and inversion at the marker returns $D_A=4.47\times10^5$ and $D_B=1.49\times10^5$ Å$^2$/s. These comparisons test the step from intrinsic fluxes to $\tilde D$ and $v$; they share the assumptions of equal volumes and vacancy equilibrium.

To see what vacancy equilibrium contributes, keep $X_V$ as a variable. Take an ideal solution, $W=0$, in a mean-field description where the chance of finding a vacancy next to an atom is $X_V$. Let $a$ be the plane spacing and $\Gamma_A$ the constant jump rate of an A atom into a vacancy on the next plane. A plane has $ca$ sites per unit area, so the difference between forward and backward jumps is

$$J_A=ca\Gamma_A\left[X_A(x)X_V(x+a)-X_A(x+a)X_V(x)\right].$$

Expanding to first order in $a$, with $w_A=a^2\Gamma_A$,

$$J_A=-cw_A\left(X_V\frac{\partial X_A}{\partial x}-X_A\frac{\partial X_V}{\partial x}\right),$$

and likewise for B. If sources hold $X_V$ at a uniform equilibrium value $X_V^{\rm eq}$, the second term vanishes, $D_i=w_iX_V^{\rm eq}$, and Darken's result follows.

The opposite limit is a closed bar without sources or sinks, short enough for vacancies to diffuse from end to end during the anneal. Vacancies diffuse much faster than the composition changes, since their diffusivity lacks the small factor $X_V$. They pile up until their own gradient nearly stops the net vacancy flux. Setting $J_A+J_B=0$, with $\partial X_B/\partial x=-\partial X_A/\partial x$ to leading order in $X_V$, gives

$$(w_A-w_B)X_V\frac{\partial X_A}{\partial x}=s\,\frac{\partial X_V}{\partial x},\qquad s=w_AX_A+w_BX_B .$$

Because $\partial s/\partial x=(w_A-w_B)\,\partial X_A/\partial x$, this says that $X_V$ is proportional to $s$: vacancies gather on the side rich in the faster species. Insert the vacancy gradient into $J_A$:

$$J_A=-cw_AX_V\left[1-\frac{X_A(w_A-w_B)}{s}\right]\frac{\partial X_A}{\partial x}=-c\,\frac{w_Aw_BX_V}{s}\frac{\partial X_A}{\partial x},$$

since $s-X_A(w_A-w_B)=w_B(X_A+X_B)=w_B$. With local values $D_i=w_iX_V$, the mixing coefficient is

$$D_0=\frac{D_AD_B}{X_AD_A+X_BD_B}.$$

No sites are created or destroyed, so the markers stay at rest. Multiplying out $(X_BD_A+X_AD_B)(X_AD_A+X_BD_B)$ and using $X_A^2+X_B^2=1-2X_AX_B$ gives

$$\frac{\tilde D}{D_0}=1+X_AX_B\frac{(D_A-D_B)^2}{D_AD_B}.$$

Blocking the sources therefore never speeds up mixing at given local $D_i$. If $D_B\to0$ in a concentrated alloy, $D_0\to0$ while $\tilde D\to X_BD_A$: without sources the slow species controls mixing, and with them the fast species can mix by moving the lattice.

A simulation with explicit vacancies, $X_V^{\rm eq}=10^{-4}$, and the earlier tracer diffusivities at that vacancy fraction tests this limit. Without sources, $X_V/X_V^{\rm eq}$ reaches 1.40 at the left end and 0.60 at the right. These values stand in the ratio of $s$, namely $(0.9\times3+0.1)/(0.1\times3+0.9)=2.8/1.2$. At $X_A=0.5$ the simulated coefficient is $1.50\times10^5$ Å$^2$/s, equal to $D_0$ at this precision, whereas Darken's expression would give $2.00\times10^5$ Å$^2$/s. The ratio $4/3$ agrees with $1+0.25\times2^2/3$.

Between the limits, let sources create vacancies at the rate $k(X_V^{\rm eq}-X_V)$ per site. In a uniform alloy the exchange fluxes give $J_V=-cs\,\partial X_V/\partial x$, so the vacancy diffusivity is $D_V=s$. As long as the composition stays uniform, a steady excess $u=X_V-X_V^{\rm eq}$ obeys $D_Vu''=ku$, where primes now mean $d/dx$, and decays over the sink length

$$\lambda=\sqrt{D_V/k}.$$

In a couple with a profile of width $\ell\sim\sqrt{\tilde Dt}$, sources near equilibrium must supply the divergence of $J_V$, so $u\approx-(D_A-D_B)X_A''/k$. With $D_i=w_iX_V^{\rm eq}$ and $w_A-w_B$ comparable to $D_V$, the relative deviation $|u|/X_V^{\rm eq}$ is of order $\Delta X(\lambda/\ell)^2$. The vacancy flux driven by the gradient of $u$ is of order $cD_V|u|/\ell$, while the composition gradient drives one of order $c|D_A-D_B|\Delta X/\ell$. Their ratio is of order $(\lambda/\ell)^2$, whatever the size of $\Delta X$. Darken's equations thus require $\lambda\ll\ell$, even for a small step. For a given sink density they fail at early times, $t\lesssim\lambda^2/\tilde D$, and become more accurate as the profile widens.

For this ideal couple Darken's equations predict a marker shift of $-6.54\times10^4$ Å after $10^5$ s. The small-step formula, with $\Delta X=0.8$ and $\tilde D=2\times10^5$ Å$^2$/s at the middle composition, gives $-6.4\times10^4$ Å, about 2% smaller in size although the step is not small. The diffusion length $\sqrt{\tilde Dt}$ is about $1.4\times10^5$ Å. With $\lambda=500$ Å, evaluated at equal composition, the simulated shift is $-6.53\times10^4$ Å, within 0.2% of Darken's value. With $\lambda=10^5$ Å it is $-3.83\times10^4$ Å, or 59% of that value, and with $\lambda=5\times10^5$ Å it is $-1.24\times10^4$ Å, or 19%. A small marker shift is therefore not by itself evidence of equal diffusivities; it may also mean that vacancy sinks are too sparse. The numerical output lists the values for both couples.

The remaining assumptions limit the result in identifiable places. If vacancies collect in pores, the empty volume stays in the bar, and the step from atom count to slab thickness fails. If the atomic volumes differ, thickness no longer follows from the total atom number, and the volume carried by each species must be counted separately. If stress builds up because the bar cannot freely change its local length, the chemical potentials acquire stress terms and $\mu_V=0$ at fixed pressure no longer describes equilibrium. In each case the intrinsic fluxes must be combined with a changed balance of sites, volume or forces before a marker velocity can be inferred.

## Table of computed values

```
Temperature T = 0.100 eV (= 1160 K)
Regular-solution energy W = -0.100 eV
Tracer diffusivity D_A* = 3.000e+05 A^2/s
Tracer diffusivity D_B* = 1.000e+05 A^2/s
Atomic volume = 12.0 A^3
Anneal time = 1.000e+05 s
End compositions X_A: left 0.90, right 0.10
Length unit sqrt(D_B* t) = 1.0000e+05 A
-- Contact-plane marker, Darken equations --
X_A at marker = 0.5736
Thermodynamic factor Phi = 1.4892
Intrinsic D_A = 4.4675e+05 A^2/s
Intrinsic D_B = 1.4892e+05 A^2/s
Interdiffusion coefficient = 2.7593e+05 A^2/s (= 2.759e-15 m^2/s)
Gradient dX_A/dx = -1.3143e-06 1/A
Lattice-frame flux J_A = 4.8932e-02 1/(A^2 s)
Lattice-frame flux J_B = -1.6311e-02 1/(A^2 s)
Vacancy flux J_V = -3.2621e-02 1/(A^2 s)
End-frame flux of A = 3.0222e-02 1/(A^2 s)
Marker velocity v = -0.3915 A/s
Marker shift x_K = -7.8291e+04 A (= -7.829 um)
-- Marker-cell simulation --
Marker shift, simulated = -7.8278e+04 A
Shift ratio, full time / quarter time = 2.0002
Largest profile difference in X_A = 7.4e-06
Largest velocity difference / peak velocity = 2.1e-04
X_A=0.3: D_inter Matano 3.4084e+05, Darken 3.4080e+05 A^2/s
X_A=0.5: D_inter Matano 3.0005e+05, Darken 3.0000e+05 A^2/s
X_A=0.7: D_inter Matano 2.2725e+05, Darken 2.2720e+05 A^2/s
Recovered D_A at marker = 4.468e+05 A^2/s
Recovered D_B at marker = 1.490e+05 A^2/s
-- Ideal solution (W = 0) with explicit vacancies --
Equilibrium vacancy fraction = 1.0e-04
Darken marker shift = -6.5390e+04 A
Sink length 5.00e+02 A: marker shift -6.5284e+04 A
Sink length 1.00e+05 A: marker shift -3.8282e+04 A
Sink length 5.00e+05 A: marker shift -1.2448e+04 A
No sources, face nearest X_A = 0.5:
  X_A = 0.5000, X_V/X_V,eq = 1.0001
  D simulated = 1.5000e+05 A^2/s
  D no-source law = 1.5002e+05 A^2/s
  D Darken law = 1.9998e+05 A^2/s
  X_V/X_V,eq at left end = 1.4000
  X_V/X_V,eq at right end = 0.6000
```
